# Lifetime of a Spherical Amorphous Pocket under Driving Force and Interface Curvature: a program that tests the result

```python
"""
Result under test: a spherical amorphous pocket in a crystal, with
    dR/dt = -v0*(1 + L/R),   L = 2*s/g,
vanishes after
    tau = (R0 - L*log(1 + R0/L)) / v0.
R: pocket radius (nm), R0: its initial value, v0: planar speed (nm/s),
g: excess free energy of amorphous phase (eV/nm^3),
s: interface energy (eV/nm^2), L: capillary length (nm).
The program also tests the radius history and sizes neglected effects:
saturating kinetics, anisotropic mobility, elastic energy, discreteness.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import lambertw

# Rough inputs for silicon. The speed is that of planar layers; isolated
# pockets are reported to recrystallize at much lower temperatures.
R0 = 5.0
celsius = 550.0
prefactor = 4.0e15          # nm/s, planar (100) growth
activation = 2.7            # eV
drive_per_atom = 0.1        # eV
atomic_volume = 0.02        # nm^3
s = 2.5                     # eV/nm^2
slow_factor = 20.0          # (100) speed divided by (111) speed
k_eV = const.k / const.e


def planar_speed(temp_c):
    kelvin = temp_c + const.zero_Celsius
    return prefactor * np.exp(-activation / (k_eV * kelvin))


T = celsius + const.zero_Celsius
kT = k_eV * T
g = drive_per_atom / atomic_volume
L = 2 * s / g
v0 = planar_speed(celsius)


def lifetime(radius, length=L, speed=v0):
    return (radius - length * np.log1p(radius / length)) / speed


def radius_at(time):
    u0 = 1 + R0 / L
    q = u0 - np.log(u0) - v0 * time / L
    return L * (-lambertw(-np.exp(-q), -1).real - 1)


tau = lifetime(R0)
tau_flat = R0 / v0


# Speed from the definition: numerical slope of the free energy
def free_energy(r):
    return 4 * np.pi / 3 * r**3 * g + 4 * np.pi * r**2 * s


def speed_from_energy(r):
    step = 1e-4 * r
    slope = (free_energy(r + step) - free_energy(r - step)) / (2 * step)
    return v0 / g * slope / (4 * np.pi * r**2)


def lifetime_by_quadrature(radius):
    return quad(lambda r: 1 / speed_from_energy(r), 0, radius,
                epsabs=0, epsrel=1e-7, limit=200)[0]


for radius in (0.3, 1.0, 5.0, 20.0):
    numeric = lifetime_by_quadrature(radius)
    assert abs(numeric / lifetime(radius) - 1) < 1e-6

# Radius history: integrate the rate equation and compare
fractions = np.array([0.25, 0.5, 0.75, 0.9, 0.99])
history = solve_ivp(lambda t, r: [-speed_from_energy(r[0])],
                    (0, 0.99 * tau), [R0], t_eval=fractions * tau,
                    method="RK45", rtol=1e-9, atol=1e-11)
assert history.success
radii = np.array([radius_at(f * tau) for f in fractions])
assert np.max(np.abs(history.y[0] - radii)) < 1e-5

# Small-pocket and large-pocket limits, from quadrature
x_small = 0.01
small_limit = L * x_small**2 / (2 * v0) * (1 - 2 * x_small / 3)
small_numeric = lifetime_by_quadrature(x_small * L)
assert abs(small_numeric / small_limit - 1) < 1e-4
x_large = 1000.0
saved_length = quad(lambda r: 1 - v0 / speed_from_energy(r),
                    0, x_large * L, points=[L, 10 * L, 100 * L],
                    epsrel=1e-7, limit=300)[0]
assert abs(saved_length / L - np.log(x_large) - 1 / x_large) < 1e-4
# Square-root approach to zero, from the integrated history
end_radius = np.sqrt(2 * L * v0 * 0.01 * tau)
end_error = end_radius / history.y[0][-1] - 1
assert abs(end_error) < 0.15   # next term is of relative order R/(3L)


# Forward minus backward jumps: a speed that saturates at strong drive
a = drive_per_atom / kT


def saturating_ratio(r, drive=a):
    return np.expm1(-drive * (1 + L / r)) / np.expm1(-drive)


def saturating_lifetime(radius, drive=a):
    edges = [0, 0.001 * radius, 0.03 * radius, radius]
    return sum(quad(lambda r: 1 / saturating_ratio(r, drive), lo, hi,
                    epsrel=1e-9, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:])) / v0


tau_sat = saturating_lifetime(R0)
for radius in (0.3, 1.0, 5.0, 20.0):
    value = saturating_lifetime(radius)
    assert lifetime(radius) < value < radius / v0
assert abs(saturating_lifetime(R0, 1e-4) / tau - 1) < 1e-3
L_log = L * a / np.expm1(a)
extra_saved = quad(lambda r: 1 - 1 / saturating_ratio(r),
                   1e3 * L, 1e4 * L, epsrel=1e-9, limit=200)[0]
assert abs(extra_saved / np.log(10) / L_log - 1) < 2e-3
speed_cap = -1 / np.expm1(-a)
assert abs(saturating_ratio(1e-3 * L) / speed_cap - 1) < 1e-6

# Anisotropic mobility: evolve the support function of a convex pocket.
# Mobility is 1 along the axis and 0.7 at the equator.
count = 31
theta = np.linspace(0, np.pi / 2, count)
spacing = theta[1] - theta[0]
lowest_mobility = 0.7
mobility = 1 - (1 - lowest_mobility) * np.sin(theta)**2


def curvature_radii(h):
    ghost = np.concatenate(([h[1]], h, [h[-2]]))
    second = (ghost[2:] - 2 * h + ghost[:-2]) / spacing**2
    first = (ghost[2:] - ghost[:-2]) / (2 * spacing)
    around = second.copy()
    around[1:] = first[1:] / np.tan(theta[1:])
    return h + second, h + around


def support_rate(t, h):
    r1, r2 = curvature_radii(h)
    return -v0 * mobility * (1 + L / 2 * (1 / r1 + 1 / r2))


check_times = np.array([0.2, 0.4, 0.6, 0.8]) * tau
shape = solve_ivp(support_rate, (0, 0.8 * tau), np.full(count, R0),
                  method="BDF", t_eval=check_times, rtol=1e-7, atol=1e-9)
assert shape.success
for time, h in zip(check_times, shape.y.T):
    assert min(np.min(r) for r in curvature_radii(h)) > 0
    assert np.min(h) > radius_at(time)
    assert np.max(h) < radius_at(lowest_mobility * time)

# Elastic energy of the misfitting pocket, rough isotropic constants
bulk, shear, misfit = 100.0, 60.0, 0.006      # GPa, GPa, linear strain
elastic_formula = (18 * bulk * shear * misfit**2
                   / (3 * bulk + 4 * shear))


def elastic_energy(share):
    # share: part of the misfit taken up by the surrounding crystal
    inside = 4.5 * bulk * ((1 - share) * misfit)**2
    # Shell integral of the shear energy, per pocket volume (radius 1)
    outside = quad(lambda r: 3 * r**2 * shear * (share * misfit)**2
                   * ((-2 / r**3)**2 + 2 * (1 / r**3)**2), 1, np.inf)[0]
    return inside + outside


elastic = minimize_scalar(elastic_energy, bounds=(0, 1),
                          method="bounded").fun
assert abs(elastic / elastic_formula - 1) < 1e-6
g_GPa = g * const.e * 1e27 / 1e9

# Last stage, where a continuum radius loses its meaning
R_end = 0.5
atoms_end = 4 * np.pi / 3 * R_end**3 / atomic_volume
atoms_start = 4 * np.pi / 3 * R0**3 / atomic_volume

print(f"initial radius R0 = {R0:.1f} nm")
print(f"atoms in initial pocket = {atoms_start:.0f}")
print(f"anneal temperature = {celsius:.0f} C = {T:.2f} K")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"speed prefactor = {prefactor:.1e} nm/s")
print(f"activation energy = {activation:.2f} eV")
print(f"planar speed v0 = {v0:.4f} nm/s")
print(f"driving energy = {drive_per_atom:.2f} eV/atom")
print(f"atomic volume = {atomic_volume:.3f} nm^3")
print(f"driving energy density g = {g:.2f} eV/nm^3")
print(f"interface energy s = {s:.2f} eV/nm^2"
      f" = {s * const.e * 1e18:.3f} J/m^2")
print(f"capillary length L = {L:.3f} nm")
print(f"log(1+R0/L) = {np.log1p(R0 / L):.4f}")
print(f"v0*tau = {v0 * tau:.4f} nm")
print(f"constant-speed lifetime = {tau_flat:.2f} s")
print(f"lifetime tau = {tau:.2f} s = {tau / 60:.3f} min")
print(f"tau by quadrature = {lifetime_by_quadrature(R0):.2f} s")
print(f"time saved = {tau_flat - tau:.2f} s"
      f" = {100 * (1 - tau / tau_flat):.1f} % of constant-speed")
for f, r in zip(fractions, radii):
    print(f"radius at {f:.2f} tau = {r:.3f} nm")
print(f"square-root estimate at 0.99 tau = {end_radius:.3f} nm")
for radius in (1.0, 2.0, 10.0, 20.0):
    print(f"R0={radius:.0f} nm: tau={lifetime(radius):.2f} s,"
          f" constant-speed={radius / v0:.2f} s,"
          f" ratio={lifetime(radius) * v0 / radius:.3f}")
for factor in (0.75, 1.25):
    print(f"tau with s={factor * s:.3f} eV/nm^2:"
          f" {lifetime(R0, factor * L):.2f} s")
for temp in (500.0, 600.0):
    print(f"tau at {temp:.0f} C, same g and s:"
          f" {lifetime(R0, L, planar_speed(temp)):.2f} s")
print(f"drive over kT, a = {a:.3f}")
print(f"saturating-law lifetime = {tau_sat:.2f} s,"
      f" over tau = {tau_sat / tau:.3f}")
print(f"saturating-law time saved ="
      f" {100 * (1 - tau_sat / tau_flat):.1f} % of constant-speed")
print(f"saturating-law log coefficient = {L_log:.3f} nm")
print(f"speed/v0 at R=1 nm: linear {1 + L / 1.0:.3f},"
      f" saturating {saturating_ratio(1.0):.3f}")
print(f"saturating speed limit / v0 = {speed_cap:.3f}")
print(f"(100)/(111) speed ratio, rough = {slow_factor:.0f}")
print(f"lifetime if all faces grew at (111) speed = {slow_factor * tau:.0f} s")
print(f"anisotropy test at 0.8 tau: axis {shape.y[0, -1]:.3f} nm,"
      f" equator {shape.y[-1, -1]:.3f} nm")
print(f"bounding spheres there: {radius_at(0.8 * tau):.3f} nm,"
      f" {radius_at(lowest_mobility * 0.8 * tau):.3f} nm")
print(f"elastic inputs: K={bulk:.0f} GPa, shear={shear:.0f} GPa,"
      f" linear misfit={misfit:.3f}")
print(f"elastic energy density = {1000 * elastic:.2f} MPa"
      f" = {100 * elastic / g_GPa:.2f} % of g")
print(f"atoms left at R={R_end:.1f} nm = {atoms_end:.0f}")
print(f"life left at R={R_end:.1f} nm ="
      f" {100 * lifetime(R_end) / tau:.2f} % of tau")
print("all tests passed")
```

Output:

```
initial radius R0 = 5.0 nm
atoms in initial pocket = 26180
anneal temperature = 550 C = 823.15 K
thermal energy kT = 0.0709 eV
speed prefactor = 4.0e+15 nm/s
activation energy = 2.70 eV
planar speed v0 = 0.1178 nm/s
driving energy = 0.10 eV/atom
atomic volume = 0.020 nm^3
driving energy density g = 5.00 eV/nm^3
interface energy s = 2.50 eV/nm^2 = 0.401 J/m^2
capillary length L = 1.000 nm
log(1+R0/L) = 1.7918
v0*tau = 3.2082 nm
constant-speed lifetime = 42.44 s
lifetime tau = 27.23 s = 0.454 min
tau by quadrature = 27.23 s
time saved = 15.21 s = 35.8 % of constant-speed
radius at 0.25 tau = 4.020 nm
radius at 0.50 tau = 2.987 nm
radius at 0.75 tau = 1.849 nm
radius at 0.90 tau = 1.028 nm
radius at 0.99 tau = 0.275 nm
square-root estimate at 0.99 tau = 0.253 nm
R0=1 nm: tau=2.60 s, constant-speed=8.49 s, ratio=0.307
R0=2 nm: tau=7.65 s, constant-speed=16.98 s, ratio=0.451
R0=10 nm: tau=64.53 s, constant-speed=84.88 s, ratio=0.760
R0=20 nm: tau=143.93 s, constant-speed=169.77 s, ratio=0.848
tau with s=1.875 eV/nm^2: 29.47 s
tau with s=3.125 eV/nm^2: 25.37 s
tau at 500 C, same g and s: 319.27 s
tau at 600 C, same g and s: 3.08 s
drive over kT, a = 1.410
saturating-law lifetime = 36.55 s, over tau = 1.342
saturating-law time saved = 13.9 % of constant-speed
saturating-law log coefficient = 0.455 nm
speed/v0 at R=1 nm: linear 2.000, saturating 1.244
saturating speed limit / v0 = 1.323
(100)/(111) speed ratio, rough = 20
lifetime if all faces grew at (111) speed = 545 s
anisotropy test at 0.8 tau: axis 1.829 nm, equator 2.610 nm
bounding spheres there: 1.595 nm, 2.727 nm
elastic inputs: K=100 GPa, shear=60 GPa, linear misfit=0.006
elastic energy density = 7.20 MPa = 0.90 % of g
atoms left at R=0.5 nm = 26
life left at R=0.5 nm = 2.95 % of tau
all tests passed
```
